# Integer charge transfer and work-function pinning at organic-covered passivated electrodes: a numerical check

```python
# Result under test: a weakly coupled organic layer with integer molecular charges
# leaves the electrode work function phi_s unchanged for E_MINUS < phi_s < E_PLUS
# and pins the covered work function phi near a threshold outside that window.
# E_PLUS: energy to remove an electron from an interface molecule (eV).
# E_MINUS: energy gained on adding an electron to it (eV).
# K: work-function shift if every site carries one charge (eV).
# Lengths are in nm, energies in eV; charge is counted in elementary charges.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln, expit

E_PLUS, E_MINUS = 4.6, 3.2
SITES = 1.0                       # molecules per nm^2
OXIDE, EPS_OXIDE = 1.5, 3.9
GAP, EPS_ORGANIC = 0.4, 3.0
TEMPERATURE = 300.0
SPIN = 2.0
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9       # eV nm
KB = sc.k / sc.e
KT = KB * TEMPERATURE
DISTANCE = OXIDE + GAP
REDUCED = OXIDE / EPS_OXIDE + GAP / EPS_ORGANIC
EPS_EFF = DISTANCE / REDUCED
K = 4 * np.pi * COULOMB * SITES * REDUCED


def site_charge(phi, kt=KT):
    """Mean and variance of the charge of one molecule."""
    logs = np.array([np.log(SPIN) + (phi - E_PLUS) / kt, 0.0,
                     np.log(SPIN) + (E_MINUS - phi) / kt])
    w = np.exp(logs - logs.max())
    w /= w.sum()
    mean = w[0] - w[2]
    return mean, w[0] + w[2] - mean**2


def covered(phi_s, shift=K, kt=KT, layers=1, layer_shift=0.0):
    """Self-consistent work function; layers are summed from the top inward."""
    def mismatch(phi):
        local, total = phi, 0.0
        for layer in range(layers):
            if layer:
                local += layer_shift * total
            total += site_charge(local, kt)[0]
        return local + shift * total - phi_s
    return brentq(mismatch, 0.0, 10.0, xtol=1e-13, rtol=1e-14)


def slope(phi_s, shift=K):
    return 1 / (1 + shift * site_charge(covered(phi_s, shift))[1] / KT)


def zero_temperature(phi_s, shift=K):
    return (phi_s - np.clip(phi_s - E_PLUS, 0, shift)
            + np.clip(E_MINUS - phi_s, 0, shift))


# Sheet step: explicit sum over a lattice of ions and their images.
x = np.arange(-600, 601) / np.sqrt(SITES)
r2 = x[:, None]**2 + x[None, :]**2
height = 3.0
lattice_step = COULOMB / EPS_EFF * np.sum(
    1 / np.sqrt(r2 + height**2) - 1 / np.sqrt(r2 + (height + 2 * DISTANCE)**2))
# The finite patch loses a fraction of order height/patch size, below 1.5 percent.
assert abs(lattice_step / K - 1) < 0.015

# Total energy of M molecules, every pair of charge counts, no self-consistency.
M = 1200
plus, minus = np.indices((M + 1, M + 1))
allowed = plus + minus <= M
plus, minus = plus[allowed].astype(float), minus[allowed].astype(float)
net = plus - minus
log_count = (gammaln(M + 1) - gammaln(plus + 1) - gammaln(minus + 1)
             - gammaln(M - plus - minus + 1) + (plus + minus) * np.log(SPIN))
K_SPARSE = 0.3
worst_sum = 0.0
for shift in (K, K_SPARSE):
    for phi_s in (2.6, 3.0, 3.9, 4.5, 5.0, 5.4):
        energy = (plus * (E_PLUS - phi_s) + minus * (phi_s - E_MINUS)
                  + shift * net**2 / (2 * M))
        ground = phi_s - shift * net[np.argmin(energy)] / M
        # One charge in M molecules changes phi by shift/M.
        assert abs(ground - zero_temperature(phi_s, shift)) < shift / M + 1e-9
        logs = log_count - energy / KT
        w = np.exp(logs - logs.max())
        summed = phi_s - shift * np.sum(w * net) / np.sum(w) / M
        error = abs(summed - covered(phi_s, shift))
        worst_sum = max(worst_sum, error)
        assert error < shift / M + 1e-3
del plus, minus, net, log_count, energy, logs, w, allowed

# Fluctuation formula for the slope against finite differences.
for phi_s in (2.8, 3.3, 3.9, 4.5, 5.0):
    h = 1e-4
    numeric = (covered(phi_s + h) - covered(phi_s - h)) / (2 * h)
    assert abs(numeric / slope(phi_s) - 1) < 1e-3
half_slope = brentq(lambda p: slope(p) - 0.5, 4.2, 4.8)
half_formula = E_PLUS - KT * (np.log(SPIN * K / KT) - 1)
assert abs(half_slope - half_formula) < 2e-3

# Smooth fractional charging through the same two ion energies.
hardness = E_PLUS - E_MINUS
centre = (E_PLUS + E_MINUS) / 2


def fractional(phi_s):
    best = minimize_scalar(lambda q: q * (centre - phi_s)
                           + (hardness + K) * q * q / 2,
                           bracket=(-1, 1), tol=1e-10)
    return phi_s - K * best.x


fractional_slope = (fractional(4.2) - fractional(3.6)) / 0.6
assert abs(fractional_slope - 1 / (1 + K / hardness)) < 1e-4

# Lorentzian tail against a level coupled to a discretized band.
WIDTH_BARE = 0.5


def lorentz(offset, width):
    return width / (2 * np.pi) / (offset**2 + width**2 / 4)


band = np.linspace(-12, 12, 1201)
H = np.diag(np.append(0.0, band))
H[0, 1:] = H[1:, 0] = np.sqrt(WIDTH_BARE * (band[1] - band[0]) / (2 * np.pi))
levels, vectors = np.linalg.eigh(H)
filling = [np.sum(vectors[0]**2 * expit((mu - levels) / KT)) for mu in (0.6, 1.0)]
grid = np.linspace(0.6, 1.0, 2001)
values = lorentz(grid, WIDTH_BARE)
tail = np.sum((values[1:] + values[:-1]) / 2 * np.diff(grid))
# The finite band shifts the level slightly and alters the tail by a few percent.
assert abs((filling[1] - filling[0]) / tail - 1) < 0.05
K_BARE = 4 * np.pi * COULOMB * SITES * GAP / EPS_ORGANIC
# Two frontier levels, two spins, Fermi level in the middle of the window.
bare_slope = 1 / (1 + K_BARE * 4 * lorentz(hardness / 2, WIDTH_BARE))

# Rough tunnelling estimate through the oxide.
BARRIER, MASS, ATTEMPT, REORGANISATION = 3.5, 0.5, 1e13, 0.3
kappa = np.sqrt(2 * MASS * sc.m_e * BARRIER * sc.e) / sc.hbar * 1e-9
transmission = np.exp(-2 * kappa * OXIDE)
width_oxide = sc.hbar * ATTEMPT * transmission / sc.e
transfer_time = 1 / (ATTEMPT * transmission * np.exp(-REORGANISATION / (4 * KT)))
oxide_loss = K * 4 * lorentz(hardness / 2, width_oxide)
assert oxide_loss < 1e-6 and transfer_time < 1.0

# Discrete ions with images, on a periodic square lattice of molecules.
SIDE = 20
spacing = 1 / np.sqrt(SITES)
dx, dy = np.indices((SIDE, SIDE))
images = np.arange(-15, 16) * SIDE
rx = dx[:, :, None, None] + images[None, None, :, None]
ry = dy[:, :, None, None] + images[None, None, None, :]
r = spacing * np.sqrt(rx**2 + ry**2)
own = r == 0
r[own] = 1.0
terms = 1 / r - 1 / np.sqrt(r**2 + 4 * DISTANCE**2)
terms[own] = 0.0
pair_table = COULOMB / EPS_EFF * terms.sum(axis=(2, 3))
site_share = pair_table.sum() / K
beta_half = (mp.zeta(0.5, 0.25) - mp.zeta(0.5, 0.75)) / 2
madelung = float(-4 * mp.zeta(0.5) * beta_half)
site_formula = 1 - (madelung / spacing - 1 / (2 * DISTANCE)) / (
    4 * np.pi * SITES * DISTANCE)
# The lattice is cut off at about 300 nm, which costs below one percent.
assert abs(site_share / site_formula - 1) < 0.015
index = np.arange(SIDE**2)
ix, iy = index // SIDE, index % SIDE
PAIR = pair_table[(ix[:, None] - ix) % SIDE, (iy[:, None] - iy) % SIDE]


def discrete(phi_s, pair, disorder=0.0, seed=1, steps=300000):
    """Metropolis sampling of positive ions: charging moves and hops."""
    rng = np.random.default_rng(seed)
    count = len(pair)
    site = (E_PLUS + disorder * rng.standard_normal(count)).tolist()
    occupied = [False] * count
    start = rng.choice(count, int(count * max(phi_s - E_PLUS, 0) / K), False)
    potential = np.zeros(count)
    for i in start:
        occupied[i] = True
        potential += pair[i]
    number, total, samples = len(start), 0, 0
    self_term = float(pair[0, 0])
    first = rng.integers(count, size=steps).tolist()
    second = rng.integers(count, size=steps).tolist()
    hop = (rng.random(steps) < 0.5).tolist()
    log_random = np.log(1 - rng.random(steps)).tolist()
    for step in range(steps):
        i = first[step]
        if hop[step]:
            j = second[step]
            if occupied[i] and not occupied[j]:
                cost = (site[j] - site[i] + potential[j] - pair[i, j]
                        - potential[i] + self_term)
                if log_random[step] < -cost / KT:
                    occupied[i], occupied[j] = False, True
                    potential += pair[j] - pair[i]
        elif occupied[i]:
            cost = phi_s - site[i] - potential[i] + self_term / 2
            if log_random[step] < -cost / KT - np.log(SPIN):
                occupied[i] = False
                potential -= pair[i]
                number -= 1
        else:
            cost = site[i] - phi_s + potential[i] + self_term / 2
            if log_random[step] < -cost / KT + np.log(SPIN):
                occupied[i] = True
                potential += pair[i]
                number += 1
        if step >= steps // 4:
            total += number
            samples += 1
    return phi_s - K * total / samples / count


# With equal interactions between all sites the sampling must give the sheet result.
uniform = np.full_like(PAIR, K / SIDE**2)
assert abs(discrete(5.0, uniform) - covered(5.0)) < K / SIDE**2
LOW, HIGH, DISORDER = 5.0, 5.4, 0.1
clean = [discrete(p, PAIR) for p in (LOW, HIGH)]
rough = [np.mean([discrete(p, PAIR, DISORDER, s) for s in (2, 3)])
         for p in (LOW, HIGH)]
clean_slope = (clean[1] - clean[0]) / (HIGH - LOW)
rough_slope = (rough[1] - rough[0]) / (HIGH - LOW)
assert clean[0] < covered(LOW) and clean[1] < covered(HIGH)
assert abs(clean_slope) < 0.5 and abs(rough_slope) < 0.5

# Charge, field, deeper layers and a warmer device.
density = (LOW - covered(LOW)) / K * SITES
density_max = (HIGH - min(clean[1], rough[1])) / K * SITES
field_max = density_max * 1e18 * sc.e / (sc.epsilon_0 * EPS_OXIDE) * 1e-8
BREAKDOWN = 10.0
assert field_max < BREAKDOWN
LAYERS, LAYER_SPACING = 30, 1.0
K_LAYER = 4 * np.pi * COULOMB * SITES * LAYER_SPACING / EPS_ORGANIC
thick = [covered(p, layers=LAYERS, layer_shift=K_LAYER) for p in (3.9, LOW, HIGH)]
assert abs(thick[0] - 3.9) < 1e-3

print(f"thresholds E-, E+: {E_MINUS:.2f}, {E_PLUS:.2f} eV")
print(f"site density: {SITES:.2f} nm^-2; spin weight {SPIN:.0f}")
print(f"SiO2: {OXIDE:.2f} nm, permittivity {EPS_OXIDE:.1f}")
print(f"organic spacer: {GAP:.2f} nm, permittivity {EPS_ORGANIC:.1f}")
print(f"temperature: {TEMPERATURE:.0f} K; kT = {KT:.5f} eV")
print(f"e^2/(4 pi eps0): {COULOMB:.5f} eV nm")
print(f"sum d/eps: {REDUCED:.4f} nm; uniform eps {EPS_EFF:.3f}")
print(f"full-charge shift K: {K:.3f} eV")
print(f"lattice-sum step / K: {lattice_step / K:.4f}")
print(f"largest error against direct sum: {worst_sum:.5f} eV")
print("phi_s (eV) | phi at 0 K (eV) | phi at 300 K (eV) | slope")
for phi_s in (2.4, 2.8, 3.2, 3.6, 3.9, 4.2, 4.6, 5.0, 5.4):
    print(f"{phi_s:.2f} | {zero_temperature(phi_s):.3f} | "
          f"{covered(phi_s):.3f} | {slope(phi_s):.4f}")
print(f"upper half-slope phi_s: {half_slope:.4f} eV")
print(f"its formula: {half_formula:.4f} eV")
print(f"sparse sites: K = {K_SPARSE:.2f} eV")
print(f"sparse, phi_s 5.40: phi {covered(5.4, K_SPARSE):.3f} eV, "
      f"slope {slope(5.4, K_SPARSE):.4f}")
print(f"fractional-charge slope: {fractional_slope:.4f}")
print(f"bare-metal width: {WIDTH_BARE:.2f} eV; K {K_BARE:.3f} eV")
print(f"bare-metal mid-window slope: {bare_slope:.3f}")
print(f"barrier {BARRIER:.1f} eV, mass {MASS:.1f} m_e")
print(f"attempt rate {ATTEMPT:.0e} s^-1, reorg. {REORGANISATION:.1f} eV")
print(f"width through oxide: {width_oxide:.2e} eV")
print(f"slope loss from this width: {oxide_loss:.1e}")
print(f"charge-transfer time: {transfer_time:.1e} s")
print(f"phi_s {LOW:.2f} eV: charged fraction {density / SITES:.4f}")
print(f"charge density: {density * 1e20 * sc.e:.3f} uC/cm2")
print(f"mean ion spacing: {density**-0.5:.2f} nm = "
      f"{10 * density**-0.5:.1f} angstrom")
print(f"site potential / sheet potential: {site_share:.4f}")
print(f"its lattice formula: {site_formula:.4f}")
print(f"discrete ions, phi_s {LOW:.1f}, {HIGH:.1f} eV: phi "
      f"{clean[0]:.2f}, {clean[1]:.2f} eV")
print(f"discrete-ion mean slope: {clean_slope:.2f}")
print(f"with {DISORDER:.2f} eV disorder: phi {rough[0]:.2f}, {rough[1]:.2f} eV")
print(f"disordered mean slope: {rough_slope:.2f}")
print(f"largest oxide field: {field_max:.1f} MV/cm")
print(f"rough SiO2 breakdown field: {BREAKDOWN:.0f} MV/cm")
print(f"phi at 350 K, phi_s {LOW:.1f} eV: {covered(LOW, kt=KB * 350):.3f} eV")
print(f"thick film: {LAYERS} layers, {LAYER_SPACING:.1f} nm apart")
print(f"thick film, phi_s 3.9, {LOW:.1f}, {HIGH:.1f} eV: phi "
      f"{thick[0]:.3f}, {thick[1]:.3f}, {thick[2]:.3f} eV")
print("checks complete")
```

Output:

```
thresholds E-, E+: 3.20, 4.60 eV
site density: 1.00 nm^-2; spin weight 2
SiO2: 1.50 nm, permittivity 3.9
organic spacer: 0.40 nm, permittivity 3.0
temperature: 300 K; kT = 0.02585 eV
e^2/(4 pi eps0): 1.43996 eV nm
sum d/eps: 0.5179 nm; uniform eps 3.668
full-charge shift K: 9.372 eV
lattice-sum step / K: 0.9927
largest error against direct sum: 0.00087 eV
phi_s (eV) | phi at 0 K (eV) | phi at 300 K (eV) | slope
2.40 | 3.200 | 3.277 | 0.0315
2.80 | 3.200 | 3.293 | 0.0525
3.20 | 3.200 | 3.328 | 0.1695
3.60 | 3.600 | 3.600 | 0.9999
3.90 | 3.900 | 3.900 | 1.0000
4.20 | 4.200 | 4.200 | 0.9999
4.60 | 4.600 | 4.472 | 0.1695
5.00 | 4.600 | 4.507 | 0.0525
5.40 | 4.600 | 4.523 | 0.0315
upper half-slope phi_s: 4.4558 eV
its formula: 4.4556 eV
sparse sites: K = 0.30 eV
sparse, phi_s 5.40: phi 5.100 eV, slope 1.0000
fractional-charge slope: 0.1300
bare-metal width: 0.50 eV; K 2.413 eV
bare-metal mid-window slope: 0.418
barrier 3.5 eV, mass 0.5 m_e
attempt rate 1e+13 s^-1, reorg. 0.3 eV
width through oxide: 9.73e-12 eV
slope loss from this width: 1.2e-10
charge-transfer time: 1.2e-03 s
phi_s 5.00 eV: charged fraction 0.0526
charge density: 0.842 uC/cm2
mean ion spacing: 4.36 nm = 43.6 angstrom
site potential / sheet potential: 0.8421
its lattice formula: 0.8477
discrete ions, phi_s 5.0, 5.4 eV: phi 4.29, 4.22 eV
discrete-ion mean slope: -0.20
with 0.10 eV disorder: phi 4.20, 4.14 eV
disordered mean slope: -0.14
largest oxide field: 6.2 MV/cm
rough SiO2 breakdown field: 10 MV/cm
phi at 350 K, phi_s 5.0 eV: 4.493 eV
thick film: 30 layers, 1.0 nm apart
thick film, phi_s 3.9, 5.0, 5.4 eV: phi 3.900, 4.307, 4.307 eV
checks complete
```
